\section{Charge fluctuations and capacitance at constant potential}

Two electrodes enclose ions whose total charge is zero. The left electrode carries the charge $Q$, the right one $-Q$, and $\Delta\Psi$ is the potential of the left electrode minus that of the right one. Angle brackets denote thermal averages at temperature $T$, $\delta X=X-\langle X\rangle$, $\beta=1/(k_{\mathrm B}T)$, and $e$ is the elementary charge. The differential capacitance is $C_{\mathrm{diff}}=d\langle Q\rangle/d\Delta\Psi$. Capacitances refer to the whole cell unless they are given per area.

\subsection*{Problem 1: Fluctuating charge at fixed potential}

A battery holds $\Delta\Psi$ fixed and exchanges charge with the electrodes. The energy $H$ of the cell depends on the ions and the electrode charges, but not explicitly on $\Delta\Psi$. Find the statistical weight, express $C_{\mathrm{diff}}$ by the fluctuations of $Q$, and find the slope of $C_{\mathrm{diff}}$ against $\Delta\Psi$.

\textit{Solution.} To bring the charge $Q$ from the right electrode to the left one, the battery delivers the work $Q\Delta\Psi$. The energy of cell and battery together is therefore $H-Q\Delta\Psi$ plus a constant, and the weight of a microstate is
\begin{equation}
w\propto e^{-\beta(H-Q\Delta\Psi)} .
\label{eq:weight}
\end{equation}
Let $Z(\Delta\Psi)$ be the integral of this weight over all microstates, assumed finite. One derivative brings down a factor $\beta Q$, so that
\begin{equation}
\langle Q\rangle=\frac{1}{\beta}\frac{\partial\ln Z}{\partial\Delta\Psi}.
\end{equation}
For any power $n$, differentiating the numerator and the denominator of the average gives
\begin{equation}
\frac{d\langle Q^n\rangle}{d\Delta\Psi}
=\beta\left(\langle Q^{n+1}\rangle-\langle Q^n\rangle\langle Q\rangle\right).
\label{eq:moments}
\end{equation}
The case $n=1$ is the fluctuation formula
\begin{equation}
C_{\mathrm{diff}}=\beta\langle\delta Q^2\rangle .
\label{eq:full}
\end{equation}
A variance is not negative, hence neither is $C_{\mathrm{diff}}$. Using Eq.~\eqref{eq:moments} with $n=1$ and $n=2$,
\begin{equation}
\frac{dC_{\mathrm{diff}}}{d\Delta\Psi}
=\beta^2\left(\langle Q^3\rangle-3\langle Q^2\rangle\langle Q\rangle+2\langle Q\rangle^3\right)
=\beta^2\langle\delta Q^3\rangle .
\end{equation}
If a mirror operation exchanges the electrodes and leaves $H$ unchanged, it turns $Q$ into $-Q$. At $\Delta\Psi=0$ the distribution of $Q$ is then even. The mean charge and the third moment vanish, and $C_{\mathrm{diff}}$ has zero slope there.

\subsection*{Problem 2: Minimised electrode charges}

The electrode charge sits on $N$ sites and forms the column vector $q$. For ion positions $r$ the potential energy is
\begin{equation}
U(r,q)=U_0(r)+q^{T}b(r)+\tfrac12\,q^{T}Aq ,
\label{eq:U}
\end{equation}
where $b(r)$ holds the potentials that the ions produce at the sites, and the constant matrix $A$ is symmetric and positive definite. The superscript $T$ denotes a transpose. Let $u$ be the vector of ones, and let $d$ be one on the left sites and zero on the right ones. Then $Q=d^{T}q$, and neutrality requires $u^{T}q=0$. Minimise $U-Q\Delta\Psi$ over $q$ at fixed $r$. Identify the part of the charge that is present without ions.

\textit{Solution.} Write $g=\Delta\Psi\,d-b(r)$. With a Lagrange multiplier $\lambda$ for neutrality, the stationarity condition is
\begin{equation}
Aq-g-\lambda u=0 .
\label{eq:stat}
\end{equation}
Hence $q=A^{-1}(g+\lambda u)$. Inserting this in $u^{T}q=0$ gives $\lambda=-u^{T}A^{-1}g/(u^{T}A^{-1}u)$, and the minimising charges are
\begin{equation}
q^*=Pg,\qquad
P=A^{-1}-\frac{A^{-1}u\,u^{T}A^{-1}}{u^{T}A^{-1}u}.
\label{eq:P}
\end{equation}
The stationary point is a minimum because $A$ is positive definite. The charge on the left electrode is
\begin{equation}
Q^*(r,\Delta\Psi)=C_{\mathrm{empty}}\Delta\Psi+Q_0(r),
\label{eq:Qstar}
\end{equation}
with
\begin{equation}
C_{\mathrm{empty}}=d^{T}Pd,\qquad Q_0(r)=-d^{T}P\,b(r).
\end{equation}
Without ions $b=0$, so $C_{\mathrm{empty}}$ is the capacitance of the electrodes alone. The term $Q_0(r)$ is the charge that the ions induce at short circuit.

The matrix $P$ obeys $Pu=0$ and $PAP=P$. Therefore $C_{\mathrm{empty}}=(Pd)^{T}A(Pd)$, which is positive: $Pd=0$ would require $d$ to be a multiple of $u$, and it is not.

For the minimum energy, $q^{*T}Aq^*=g^{T}PAPg=g^{T}Pg$, while $q^{*T}g=g^{T}Pg$. This leaves
\begin{equation}
W(r,\Delta\Psi)=U_0(r)-\tfrac12\,g^{T}Pg .
\end{equation}
Since $\partial g/\partial\Delta\Psi=d$, its derivative is
\begin{equation}
\frac{\partial W}{\partial\Delta\Psi}=-d^{T}Pg=-Q^* .
\label{eq:envelope}
\end{equation}
The smallest example has one site per electrode, with diagonal elements $a$ and off-diagonal elements $a'$ in $A$, where $a>|a'|$. Neutrality sets $q=(Q,-Q)^{T}$. Without ions, the function to minimise is $(a-a')Q^2-Q\Delta\Psi$. Its minimum gives $C_{\mathrm{empty}}=1/[2(a-a')]$.

\subsection*{Problem 3: Fluctuation formula for minimised charges}

In a Born--Oppenheimer simulation the electrode charges take the values $q^*$ at every step, and the ions move on the energy surface $W(r,\Delta\Psi)$. The ions sample the canonical distribution on that surface. Derive $C_{\mathrm{diff}}$ from the fluctuations of $Q^*$.

\textit{Solution.} The kinetic energy of the ions depends on neither $r$ nor $\Delta\Psi$, and the momentum integrals cancel in the averages. The mean charge is
\begin{equation}
\langle Q^*\rangle=
\frac{\int dr\,Q^*(r,\Delta\Psi)\,e^{-\beta W(r,\Delta\Psi)}}
{\int dr\,e^{-\beta W(r,\Delta\Psi)}} .
\end{equation}
The potential enters in two places. In the observable it produces $\partial Q^*/\partial\Delta\Psi$, and in the weight it produces $-\beta\,\partial W/\partial\Delta\Psi=\beta Q^*$ by Eq.~\eqref{eq:envelope}. Thus
\begin{equation}
\frac{d\langle Q^*\rangle}{d\Delta\Psi}
=\left\langle\frac{\partial Q^*}{\partial\Delta\Psi}\right\rangle
+\beta\left(\langle Q^{*2}\rangle-\langle Q^*\rangle^2\right).
\end{equation}
By Eq.~\eqref{eq:Qstar} the first average is $C_{\mathrm{empty}}$ for every ion configuration, and
\begin{equation}
C_{\mathrm{diff}}=C_{\mathrm{empty}}+\beta\langle\delta Q^{*2}\rangle .
\label{eq:BO}
\end{equation}
The added constant is the response of the electrode charges at frozen ions. The variance is the response of the ions. It follows that $C_{\mathrm{diff}}\ge C_{\mathrm{empty}}$.

\subsection*{Problem 4: Agreement of the two formulas}

Equation~\eqref{eq:full} has no additive constant, while Eq.~\eqref{eq:BO} has one. Let the electrode charges of Problem 2 fluctuate with the weight of Eq.~\eqref{eq:weight}, with a uniform measure on the plane $u^{T}q=0$. Show that both formulas yield the same capacitance.

\textit{Solution.} Write $q=q^*+\eta$ with $u^{T}\eta=0$. By Eq.~\eqref{eq:stat} the gradient of the energy at $q^*$ is $\lambda u$, which is orthogonal to $\eta$. The linear term vanishes, and
\begin{equation}
U-Q\Delta\Psi=W(r,\Delta\Psi)+\tfrac12\,\eta^{T}A\eta .
\end{equation}
The integral over $\eta$ depends on neither $r$ nor $\Delta\Psi$. The ions therefore have the same distribution as in Problem 3, and $\eta$ is independent of them with zero mean.

To find the covariance of $\eta$, add a source vector $s$ and define
\begin{equation}
I(s)=\int d\eta\;e^{-\beta\left(\frac12\eta^{T}A\eta-s^{T}\eta\right)} .
\end{equation}
The minimisation of Problem 2, with $s$ in place of $g$, shows that the exponent is highest at $\eta=Ps$. Shifting the variable to this point yields $I(s)=I(0)\exp(\tfrac12\beta s^{T}Ps)$. Two derivatives at $s=0$ give $\beta^2\langle\eta\eta^{T}\rangle=\beta P$, or
\begin{equation}
\langle\eta\eta^{T}\rangle=k_{\mathrm B}T\,P .
\end{equation}
The left electrode carries $Q=Q^*+d^{T}\eta$. The two parts are independent, so their variances add:
\begin{equation}
\langle\delta Q^2\rangle=\langle\delta Q^{*2}\rangle+k_{\mathrm B}T\,C_{\mathrm{empty}} .
\label{eq:sum}
\end{equation}
Multiplication by $\beta$ turns Eq.~\eqref{eq:full} into Eq.~\eqref{eq:BO}. Minimisation removes the thermal noise of the electrode charges, and the constant $C_{\mathrm{empty}}$ restores its contribution. If the variance of minimised charges were inserted in Eq.~\eqref{eq:full}, the result would be too small by $C_{\mathrm{empty}}$.

\subsection*{Problem 5: Thermal noise of a bare capacitor}

Remove the ions. Find the fluctuations of $Q$ at fixed $\Delta\Psi$ for charges that are sampled and for charges that are minimised. The capacitor is then disconnected at a random moment of the sampled ensemble, and its site charges relax at fixed $Q$. Find the spread of the potential drop $V$ left on it. Evaluate the spread for a model capacitor of area 1~nm$^2$ at 300~K with an assumed capacitance per area $c$ of 0.2~F\,m$^{-2}$.

\textit{Solution.} Without ions $Q_0=0$, and $Q^*=C_{\mathrm{empty}}\Delta\Psi$ does not fluctuate. Equation~\eqref{eq:sum} reduces to
\begin{equation}
\langle\delta Q^2\rangle=k_{\mathrm B}T\,C_{\mathrm{empty}} ,
\end{equation}
for sampled charges. While the battery is connected, $\Delta\Psi$ stays fixed and the charge carries the noise. After disconnection $Q$ is frozen, and the relaxed sites have the drop $V=Q/C_{\mathrm{empty}}$ by Eq.~\eqref{eq:Qstar}. Over many disconnections, with $C_{\mathrm{empty}}=cA_{\mathrm s}$ and $A_{\mathrm s}$ the area,
\begin{equation}
\sigma_V=\frac{\sqrt{\langle\delta Q^2\rangle}}{C_{\mathrm{empty}}}
=\sqrt{\frac{k_{\mathrm B}T}{cA_{\mathrm s}}} .
\label{eq:sigmaV}
\end{equation}
For the model capacitor the charge spread is 0.180~$e$, and the potential spread is 0.144~V. At fixed $c$ the charge spread grows as $A_{\mathrm s}^{1/2}$, and the potential spread falls as $A_{\mathrm s}^{-1/2}$. A fourfold area therefore halves $\sigma_V$.

\subsection*{Problem 6: Potential fluctuations at fixed charge}

Now ions are present, $Q$ is held fixed, and the site charges are minimised under this constraint. The potential drop $V(r,Q)$ fluctuates with the ions. Relate its variance to the capacitance $C_Q$ defined by $1/C_Q=d\langle V\rangle_Q/dQ$, where the subscript marks averages at fixed charge. Compare $C_Q$ with $C_{\mathrm{diff}}$ for ions whose induced charge $Q_0$ has a Gaussian distribution at short circuit.

\textit{Solution.} The constrained minimum is the state of Problem 2 at the potential for which $Q^*(r,V)=Q$. Equation~\eqref{eq:Qstar} gives
\begin{equation}
V(r,Q)=\frac{Q-Q_0(r)}{C_{\mathrm{empty}}} .
\end{equation}
Integrating Eq.~\eqref{eq:envelope} from zero potential gives $W(r,V)=W(r,0)-Q_0V-\tfrac12C_{\mathrm{empty}}V^2$. The energy without the battery term is
\begin{equation}
E(r,Q)=W(r,V)+QV=W(r,0)+\frac{[Q-Q_0(r)]^2}{2C_{\mathrm{empty}}} ,
\end{equation}
and $\partial E/\partial Q=V$. The ions have the weight $e^{-\beta E}$. Differentiating the mean drop, as in Problem 3, gives
\begin{equation}
\frac{1}{C_Q}=\frac{1}{C_{\mathrm{empty}}}-\beta\langle\delta V^2\rangle_Q .
\label{eq:fixedQ}
\end{equation}
The sign in front of the variance is negative because the weight now contains $-\beta E$ with $\partial E/\partial Q=+V$. For a bare capacitor $C_Q=C_{\mathrm{empty}}$, and $V$ does not fluctuate at fixed charge. The spread in Eq.~\eqref{eq:sigmaV} thus comes from the earlier exchange of charge with the battery.

For the Gaussian case let the short-circuit weight of $Q_0$ be $\exp[-\beta Q_0^2/(2\kappa)]$ with a constant $\kappa>0$. At fixed potential the weight gains the factor $\exp(\beta Q_0\Delta\Psi)$, which shifts the mean and leaves the variance $k_{\mathrm B}T\kappa$. Equation~\eqref{eq:BO} gives $C_{\mathrm{diff}}=C_{\mathrm{empty}}+\kappa$. At fixed charge the exponent contains $Q_0^2/(2\kappa)+(Q-Q_0)^2/(2C_{\mathrm{empty}})$. The minimum of this sum lies at $Q_0=Q\kappa/(\kappa+C_{\mathrm{empty}})$, so that
\begin{equation}
\langle V\rangle_Q=\frac{Q}{C_{\mathrm{empty}}+\kappa} .
\end{equation}
Hence $C_Q=C_{\mathrm{diff}}$, and in this model
\begin{equation}
\langle\delta V^2\rangle_Q=k_{\mathrm B}T\left(\frac{1}{C_{\mathrm{empty}}}-\frac{1}{C_{\mathrm{diff}}}\right).
\label{eq:gaussV}
\end{equation}

\subsection*{Problem 7: Plane metal electrodes}

Let the electrodes be ideally conducting planes at $x=0$ and $x=L$, with area $A_{\mathrm s}$ and periodic boundaries along the planes. The ions are point charges $z_ie$ in vacuum at $0<x_i<L$. Express $Q^*$ and $C_{\mathrm{diff}}$ by the ionic dipole moment $M=\sum_i z_iex_i$.

\textit{Solution.} Average the field over the area. Gauss's law, applied from inside the left metal to the plane at $x$, gives
\begin{equation}
E_x(x)=\frac{1}{\varepsilon_0A_{\mathrm s}}
\left(Q^*+\sum_{x_i<x}z_ie\right).
\end{equation}
The potential difference is the integral of $E_x$ from $0$ to $L$. An ion at $x_i$ contributes over the length $L-x_i$, hence
\begin{equation}
\Delta\Psi=\frac{1}{\varepsilon_0A_{\mathrm s}}
\left[Q^*L+\sum_i z_ie(L-x_i)\right]
=\frac{Q^*L-M}{\varepsilon_0A_{\mathrm s}} ,
\end{equation}
where the last step uses $\sum_iz_i=0$. Solving for the charge,
\begin{equation}
Q^*=\frac{\varepsilon_0A_{\mathrm s}}{L}\Delta\Psi+\frac{M}{L} .
\end{equation}
This has the form of Eq.~\eqref{eq:Qstar} with $C_{\mathrm{empty}}=\varepsilon_0A_{\mathrm s}/L$ and $Q_0=M/L$. Equation~\eqref{eq:BO} becomes
\begin{equation}
C_{\mathrm{diff}}=\frac{\varepsilon_0A_{\mathrm s}}{L}
+\frac{\langle\delta M^2\rangle}{k_{\mathrm B}TL^2} .
\label{eq:dipole}
\end{equation}

\subsection*{Problem 8: Molten LiCl between Al electrodes}

A model cell holds molten LiCl between two equal Al electrodes at 900~K. The ions Li$^+$ and Cl$^-$ are rigid charges $\pm e$, and the electrodes are the ideal planes of Problem 7. The assumed area is 10~nm$^2$, and the assumed distance between the planes is 5~nm. The electrode charges are minimised at each step.

The following readings are made up for the exercise. At $\Delta\Psi=0$, a set of 2000 independent configurations gives a standard deviation of $Q^*$ of 0.69~$e$. In two further runs, at potentials of plus and minus 0.1~V, the mean charge is plus and minus 0.62~$e$, respectively. Find the capacitance from the fluctuations, compare it with the slope, and obtain the capacitance of one interface. Then predict the potential noise at fixed charge.

\textit{Solution.} The empty cell has
\begin{equation}
C_{\mathrm{empty}}=\frac{\varepsilon_0A_{\mathrm s}}{L} ,
\end{equation}
which is 0.111~$e$/V. The ionic term $\beta\langle\delta Q^{*2}\rangle$ is 6.14~$e$/V. By Eq.~\eqref{eq:BO} their sum is
\begin{equation}
C_{\mathrm{diff}}=C_{\mathrm{empty}}+\frac{\langle\delta Q^{*2}\rangle}{k_{\mathrm B}T} ,
\end{equation}
or 6.25~$e$/V. The empty-cell term supplies a fraction 0.018 of it. In terms of Eq.~\eqref{eq:dipole}, the reading corresponds to a standard deviation of $M$ of 3.45~$e$\,nm.

The two biased runs give the finite difference
\begin{equation}
\frac{1}{2}\,\frac{\langle Q^*\rangle_{+V_1}-\langle Q^*\rangle_{-V_1}}{V_1}
=\frac{1}{2}\,\frac{1}{V_1}\int_{-V_1}^{V_1}C_{\mathrm{diff}}(\Delta\Psi)\,d\Delta\Psi ,
\end{equation}
where $V_1$ is the magnitude of the applied potential. This is the mean of $C_{\mathrm{diff}}$ over the interval, and its value is 6.20~$e$/V.

For $n$ independent Gaussian samples, the sample variance has the relative standard error $\sqrt{2/(n-1)}$. With Gaussian readings assumed, the standard error of the fluctuation result is 0.19~$e$/V. The two capacitances differ by less than this.

Per area, the cell has 0.100~F\,m$^{-2}$. To resolve it into interfaces, assume that the middle of the melt carries no mean field and that each interface responds to its own electrode charge alone. If $\psi(Q)$ is the drop from an electrode with charge $Q$ to the melt, then
\begin{equation}
\Delta\Psi=\psi(Q)-\psi(-Q),\qquad
\left.\frac{d\Delta\Psi}{dQ}\right|_{Q=0}=2\psi'(0) .
\end{equation}
One interface has the capacitance $1/\psi'(0)$. With the derivative taken for the mean charge, this equals $2C_{\mathrm{diff}}$ at zero bias, or 0.200~F\,m$^{-2}$ per area.

Finally, disconnect the battery and hold $Q=0$ while the ions move. With the Gaussian ion model of Problem 6, Eq.~\eqref{eq:gaussV} predicts a standard deviation of the instantaneous potential drop of 0.830~V. The value of $\sqrt{k_{\mathrm B}T/C_{\mathrm{diff}}}$ is 0.111~V, less than one fifth of it. The two differ because the instantaneous drop at fixed charge responds to ionic motion through $C_{\mathrm{empty}}$, whereas $\sqrt{k_{\mathrm B}T/C_{\mathrm{diff}}}$ is the charge noise of sampled electrode charges at fixed potential, $\sqrt{k_{\mathrm B}TC_{\mathrm{diff}}}$ by Eq.~\eqref{eq:full}, divided by the full capacitance. These numbers belong to the model cell and the stated readings.